# Why helium's Bethe logarithm is close to the hydrogenic value: test program

```python
"""
Result under test: the Bethe logarithm of the helium ground state,
  ln(k0/Ry) = sum_n w_n ln(omega_n/Ry),
  w_n proportional to omega_n |<n|p1+p2|0>|^2,
is close to the hydrogen 1S value + ln Z^2, because the weight w_n lies far
in the continuum and is generated near the nucleus.
Symbols: Z nuclear charge, omega_n = E_n - E_0 (hartree), rho electron density,
F = sum_i r_i/r_i^3 (nuclear force term divided by Z), l orbital momentum.
Since omega_n <n|grad|0> = -Z <n|F|0>, the weight is also Z^2 |F_n|^2/omega_n;
this force form is variational and gives all orbital-basis weights except
those of the comparison labelled momentum form.
Method: configuration interaction with orbitals r^l exp(-zeta r), made
orthonormal in order of increasing zeta; singlet S and singlet P spaces.
All quantities are in Hartree atomic units unless labelled otherwise.
Printed He values, and the He+ and hydrogenic 2S values taken from the orbital
basis, are those of the finite basis: their last digits, and the size of the
small He minus He+ difference, are not converged.
"""
import numpy as np
from math import factorial, sqrt, pi, log
from functools import lru_cache
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.special import gammainc
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j, wigner_6j

Z = 2.0
LMAX = 5
FULL = [14, 24, 10, 9, 8, 8, 8]     # orbitals for l = 0..6
GROUND = [14, 13, 10, 9, 8, 8]      # orbitals used in ground-state pairs (l,l)
zeta = [2.0 * 1.8 ** (np.arange(FULL[0]) - 2.0),
        2.0 * 1.8 ** (np.arange(FULL[1]) - 3.0)]
zeta += [0.6 * l * 1.5 ** np.arange(FULL[l]) for l in range(2, LMAX + 2)]

# ---------- one-electron matrices ----------
coef, kin, ham = [], [], []
for l in range(LMAX + 2):
    z = zeta[l]
    s = z[:, None] + z[None, :]
    nrm = (2 * z) ** (l + 1.5) / sqrt(factorial(2 * l + 2))
    overlap = np.outer(nrm, nrm) * factorial(2 * l + 2) / s ** (2 * l + 3)
    lower = cholesky(overlap, lower=True)
    x = solve_triangular(lower, np.eye(len(z)), lower=True).T
    t_raw = overlap * np.outer(z, z) / 2
    v_raw = -Z * overlap * s / (2 * l + 2)
    coef.append(nrm[:, None] * x)
    kin.append(x.T @ t_raw @ x)
    ham.append(x.T @ (t_raw + v_raw) @ x)


def gradient_up(l):
    """Radial part of the gradient from l to l+1."""
    s = zeta[l + 1][:, None] + zeta[l][None, :]
    raw = -zeta[l][None, :] * factorial(2 * l + 3) / s ** (2 * l + 4)
    return coef[l + 1].T @ raw @ coef[l]


def force_up(l, radius):
    """Radial matrix of 1/r^2 restricted to r < radius, from l to l+1."""
    s = zeta[l + 1][:, None] + zeta[l][None, :]
    raw = (factorial(2 * l + 1) * gammainc(2 * l + 2, s * radius)
           / s ** (2 * l + 2))
    return coef[l + 1].T @ raw @ coef[l]


# ---------- angular factors and electron repulsion ----------
@lru_cache(None)
def reduced(l1, k, l2):
    return ((-1) ** l1 * sqrt((2 * l1 + 1) * (2 * l2 + 1))
            * float(wigner_3j(l1, k, l2, 0, 0, 0)))


@lru_cache(None)
def sixj(a, b, c, d, e, f):
    return float(wigner_6j(a, b, c, d, e, f))


def slater_integrals(k, A, C, B, D):
    """Electron 1 in orbitals A,C and electron 2 in B,D; each is (l, count)."""
    za, zc, zb, zd = [zeta[l][:n] for l, n in (A, C, B, D)]
    alpha = (za[:, None] + zc[None, :])[:, :, None, None]
    beta = (zb[:, None] + zd[None, :])[None, None, :, :]

    def ordered(p, inner, q, outer):
        m = q - k - 1
        total = 0.0
        for j in range(m + 1):
            total = total + (factorial(m) / factorial(j) * factorial(p + k + j)
                             / (outer ** (m - j + 1)
                                * (inner + outer) ** (p + k + j + 1)))
        return total

    p, q = A[0] + C[0] + 2, B[0] + D[0] + 2
    raw = ordered(p, alpha, q, beta) + ordered(q, beta, p, alpha)
    ca, cc, cb, cd = [coef[l][:n, :n] for l, n in (A, C, B, D)]
    return np.einsum('mnpq,ma,nc,pb,qd->acbd', raw, ca, cc, cb, cd,
                     optimize=True)


def repulsion(L, A, B, C, D):
    """<A(1)B(2);L| 1/r12 |C(1)D(2);L>, index order a,b,c,d."""
    la, lb, lc, ld = A[0], B[0], C[0], D[0]
    total = 0.0
    first = max(abs(la - lc), abs(lb - ld))
    for k in range(first, min(la + lc, lb + ld) + 1, 2):
        ang = ((-1) ** (lc + lb + L) * sixj(la, lb, L, ld, lc, k)
               * reduced(la, k, lc) * reduced(lb, k, ld))
        total = total + ang * slater_integrals(k, A, C, B, D)
    return total.transpose(0, 2, 1, 3)


def build(L, channels):
    sizes = [A[1] * B[1] for A, B in channels]
    off = np.concatenate([[0], np.cumsum(sizes)]).astype(int)
    H = np.zeros((off[-1], off[-1]))
    for i, (A, B) in enumerate(channels):
        for j in range(i, len(channels)):
            C, D = channels[j]
            block = repulsion(L, A, B, C, D)
            if L == 1:      # symmetrized pairs of unequal l: add exchange
                block = block + repulsion(L, A, B, D, C).transpose(0, 1, 3, 2)
            block = block.reshape(sizes[i], sizes[j])
            if i == j:
                ha = ham[A[0]][:A[1], :A[1]]
                hb = ham[B[0]][:B[1], :B[1]]
                block = block + np.kron(ha, np.eye(B[1]))
                block = block + np.kron(np.eye(A[1]), hb)
            H[off[i]:off[i + 1], off[j]:off[j + 1]] = block
            H[off[j]:off[j + 1], off[i]:off[i + 1]] = block.T
    return H, off


s_channels = [((l, GROUND[l]), (l, GROUND[l])) for l in range(LMAX + 1)]
p_channels = [((l, GROUND[l]), (l + 1, FULL[1] if l == 0 else FULL[l + 1]))
              for l in range(LMAX + 1)]
H_S, off_S = build(0, s_channels)
H_P, off_P = build(1, p_channels)
grad = [gradient_up(l) for l in range(LMAX + 1)]
force = [force_up(l, np.inf) for l in range(LMAX + 1)]


def transition(C, up, down, lmax):
    """Reduced amplitudes from the ground state to the P configurations."""
    out = []
    for l in range(lmax + 1):
        c2 = sqrt(3) * sixj(l + 1, 1, l, 0, l, 1) * reduced(l + 1, 1, l)
        c1 = sqrt(3) * sixj(l, 1, l + 1, 0, l + 1, 1) * reduced(l, 1, l + 1)
        amp = sqrt(2) * (c2 * C[l] @ up[l].T + c1 * down[l] @ C[l + 1])
        (_, na), (_, nb) = p_channels[l]
        out.append(amp[:na, :nb].ravel())
    return np.concatenate(out)


def helium(lmax):
    """Energy, pair amplitudes, excitations, gradient and -Z F amplitudes."""
    ns, npp = off_S[lmax + 1], off_P[lmax + 1]
    e, v = eigh(H_S[:ns, :ns], subset_by_index=[0, 0])
    C = [np.zeros((n, n)) for n in FULL]
    for l in range(lmax + 1):
        n = GROUND[l]
        C[l][:n, :n] = v[off_S[l]:off_S[l + 1], 0].reshape(n, n)
    ep, vp = eigh(H_P[:npp, :npp])
    amp = vp.T @ transition(C, grad, [-g.T for g in grad], lmax)
    acc = -Z * vp.T @ transition(C, force, [f.T for f in force], lmax)
    return e[0], C, ep - e[0], amp, acc, vp


def log_mean(omega, weight):
    return np.sum(weight * np.log(2 * np.abs(omega))) / np.sum(weight)


# ---------- hydrogen 1S from closed-form strengths, Z = 1 ----------
n = np.arange(2.0, 4001.0)
om_b = 0.5 * (1 - 1 / n ** 2)
f_b = np.exp(log(256 / 3) + 5 * np.log(n) + (2 * n - 4) * np.log(n - 1)
             - (2 * n + 4) * np.log(n + 1))
w_b = 1.5 * f_b * om_b ** 2
x = np.linspace(-12, 32, 8801)
k = np.exp(x)
om_c = 0.5 * (1 + k ** 2)
f_c = (256 / 3) * (2 * om_c) ** -4.0 * np.exp(-4 * np.arctan(k) / k)
f_c = f_c / -np.expm1(-2 * pi / k)
w_c = 1.5 * f_c * om_c ** 2 * k ** 2 * (x[1] - x[0])
w_total = w_b.sum() + w_c.sum()
assert abs(w_total - 2.0) < 1e-5            # 2 pi rho(0) with rho(0) = 1/pi
ln_H = (np.sum(w_b * np.log(2 * om_b))
        + np.sum(w_c * np.log(2 * om_c))) / w_total
ln_ion = ln_H + log(Z ** 2)
bound_share = w_b.sum() / w_total
cumulative = (w_b.sum() + np.cumsum(w_c)) / w_total
median_ion = Z ** 2 * np.interp(0.5, cumulative, om_c)
share_above_20 = 1 - np.interp(20.0, Z ** 2 * om_c, cumulative)

# ---------- He+ in the same orbital basis ----------
e_s, v_s = eigh(ham[0])


def ion(state, count):
    """Excitations, gradient and -Z F amplitudes with `count` p orbitals."""
    e_p, v_p = eigh(ham[1][:count, :count])
    amp = v_p.T @ (grad[0] @ v_s[:, state])[:count]
    acc = -Z * v_p.T @ (force[0] @ v_s[:, state])[:count]
    return e_p - e_s[state], amp, acc


om_ion, amp_ion, acc_ion = ion(0, FULL[1])
weight_ion = acc_ion ** 2 / om_ion
raw_ion = log_mean(om_ion, weight_ion)
om_few, _, acc_few = ion(0, FULL[1] - 4)
raw_few = log_mean(om_few, acc_few ** 2 / om_few)
raw_momentum = log_mean(om_ion, amp_ion ** 2 * om_ion)
# the range and the spacing of the exponents both contribute to the small error
assert abs(raw_ion - ln_ion) < 3e-3
assert abs(raw_ion - ln_ion) < 0.5 * abs(raw_few - ln_ion)
# 2S: the 2P level is degenerate with it and has exactly zero weight
om_2s, _, acc_2s = ion(1, FULL[1])
keep = np.abs(om_2s) > 1e-2
weight_2s = acc_2s[keep] ** 2 / om_2s[keep]
assert abs(weight_2s.sum() / (Z ** 4 / 4) - 1) < 1e-2   # 2 pi Z rho(0) of 2S
shift_2s = log_mean(om_2s[keep], weight_2s) - raw_ion
assert shift_2s < -0.1                      # same cusp, different inner shape

# ---------- helium ----------
energies, logs = [], []
for lmax in range(LMAX + 1):
    E0, C, omega, amp, acc, vecs = helium(lmax)
    energies.append(E0)
    logs.append(ln_ion + log_mean(omega, acc ** 2 / omega) - raw_ion)
ln_He = logs[-1]
k0 = 0.5 * np.exp(ln_He)
ionization = e_s[0] - E0
kinetic = sum(2 * np.sum(C[l] * (kin[l] @ C[l])) for l in range(LMAX + 1))
assert abs(kinetic / -E0 - 1) < 1e-3        # virial theorem
assert all(np.diff(energies) < 0)
assert abs(logs[-1] - logs[-2]) < 5e-4
assert abs(ln_He - 4.3702) < 1e-3           # partial-wave truncation
trk = 2 / 3 * np.sum(amp ** 2 / omega)
trk_force = 2 / 3 * np.sum(acc ** 2 / omega ** 3)
assert abs(trk - 2) < 5e-3                  # two electrons
assert abs(trk_force - 2) < 2e-2            # force form, without repulsion


def density(r):
    total = 0.0
    for l in range(LMAX + 1):
        orb = (r ** l * np.exp(-zeta[l] * r)) @ coef[l]
        total += 2 * np.sum((orb @ C[l]) ** 2) / (4 * pi)
    return total


rho0 = density(0.0)
whole = acc ** 2 / omega
W = whole.sum()
W_contact = 2 * pi * Z * rho0
assert abs(W / W_contact - 1) < 5e-3
closure_ratio = np.sum(acc * amp) / W       # overlap-projected gradient

# ---------- where in space the weight is generated ----------
radial = []
high = omega / (omega + k0)
for R in (0.1, 0.25, 0.5, 1.0):
    F = [force_up(l, R) for l in range(LMAX + 1)]
    ampF = vecs.T @ transition(C, F, [f.T for f in F], LMAX)
    local = -Z * ampF * acc / omega
    direct = local.sum() / W
    formula = 1 - density(R) / rho0
    # truncation of the correlated ground state enters the two sides unequally
    assert abs(direct - formula) < 1e-2
    lo = np.sum(local * (1 - high)) / np.sum(whole * (1 - high))
    hi = np.sum(local * high) / np.sum(whole * high)
    radial.append((R, direct, formula, lo, hi))
assert radial[1][4] > radial[1][3]          # high energies come from inside

# ---------- where in energy the weight lies ----------
w_He = whole / W
w_ion = weight_ion / weight_ion.sum()
below = np.sum(w_He[omega < ionization])
assert below < 0.03


def share_above(w, om, kk):
    return np.sum(w * om / (om + kk))


rows = []
for kk in (ionization, 10.0, k0, 1e3, 1e4, 1e6):
    rows.append((kk, share_above(w_He, omega, kk),
                 share_above(w_ion, om_ion, kk), 2 * sqrt(2) * Z / sqrt(kk)))
assert abs(rows[-1][1] / rows[-1][3] - 1) < 0.05    # next term ~ ln k / sqrt k
assert abs(rows[-2][1] / rows[-2][2] - 1) < 0.01    # tail free of screening

# ---------- cancellation in the difference He minus He+ ----------
lk = np.linspace(-12, 35, 4701)
kk = np.exp(lk)[:, None]
diff = (np.sum(w_ion * kk / (om_ion + kk), axis=1)
        - np.sum(w_He * kk / (omega + kk), axis=1))
step = lk[1] - lk[0]
positive = np.sum(np.maximum(diff, 0)) * step
negative = np.sum(np.minimum(diff, 0)) * step
net = ln_He - ln_ion
assert abs(positive + negative - net) < 2e-5
assert min(positive, -negative) > abs(net)
ln_screened = ln_H + 2 * log(Z - 5 / 16)
assert abs(ln_screened - ln_He) > 100 * abs(net)

# ---------- output ----------
eV = physical_constants['Hartree energy in eV'][0]
print(f"nuclear charge Z = {Z:.0f}")
print(f"hydrogen 1S ln(k0/Ry), closed-form strengths = {ln_H:.5f}")
print(f"ln Z^2 = {log(Z**2):.5f}")
print(f"He+ 1S ln(k0/Ry) = hydrogen + ln Z^2 = {ln_ion:.5f}")
print(f"He+ 1S ln(k0/Ry), orbital basis, force form = {raw_ion:.5f}")
print(f"  same with 4 fewer p exponents = {raw_few:.5f}")
print(f"  momentum form, all p exponents = {raw_momentum:.5f}")
for l in range(LMAX + 1):
    print(f"He, pairs to l={l}: E = {energies[l]:.5f} Ha, "
          f"ln(k0/Ry) = {logs[l]:.5f}")
print(f"He minus He+ in ln k0, not converged = {net:.5f}")
print(f"  positive part = {positive:.5f}, negative part = {negative:.5f}")
print(f"He k0 = {k0:.2f} Ha = {k0*eV:.0f} eV")
print(f"He ionization energy = {ionization:.4f} Ha")
print(f"k0 / ionization energy = {k0/ionization:.1f}")
print(f"length 1/sqrt(2 k0) = {1/sqrt(2*k0):.3f} bohr")
print(f"virial ratio <T>/(-E) = {kinetic/-E0:.5f}")
print(f"oscillator-strength sum: momentum form = {trk:.4f}, "
      f"force form = {trk_force:.4f}")
print(f"He density at nucleus = {rho0:.4f} bohr^-3")
print(f"weight sum = {W:.3f} a.u., 2 pi Z rho(0) = {W_contact:.3f} a.u.")
print(f"force-gradient closure sum / weight sum = {closure_ratio:.4f}")
print(f"He weight share below ionization threshold = {below:.4f}")
print(f"He+ weight share of bound states = {bound_share:.4f}")
print(f"He+ median weighted excitation, grid estimate = {median_ion:.2f} Ha")
print(f"He+ weight share above 20 Ha, grid estimate = {share_above_20:.4f}")
print("smoothed share above k: k (Ha), He, He+, tail law")
for r in rows:
    print(f"  {r[0]:.4g}  {r[1]:.5f}  {r[2]:.5f}  {r[3]:.5f}")
print("share from r<R: R (bohr), sum, density formula, low part, high part")
for r in radial:
    print(f"  {r[0]:.2f}  {r[1]:.4f}  {r[2]:.4f}  {r[3]:.4f}  {r[4]:.4f}")
print(f"screened charge Z-5/16 = {Z-5/16:.4f}, "
      f"its hydrogenic ln(k0/Ry) = {ln_screened:.4f}")
print(f"hydrogenic 2S minus 1S in ln k0 (same Z) = {shift_2s:.4f}")
print("OK")
```

Output:

```
nuclear charge Z = 2
hydrogen 1S ln(k0/Ry), closed-form strengths = 2.98413
ln Z^2 = 1.38629
He+ 1S ln(k0/Ry) = hydrogen + ln Z^2 = 4.37042
He+ 1S ln(k0/Ry), orbital basis, force form = 4.37035
  same with 4 fewer p exponents = 4.36941
  momentum form, all p exponents = 5.47617
He, pairs to l=0: E = -2.87885 Ha, ln(k0/Ry) = 4.30307
He, pairs to l=1: E = -2.90029 Ha, ln(k0/Ry) = 4.37361
He, pairs to l=2: E = -2.90255 Ha, ln(k0/Ry) = 4.37105
He, pairs to l=3: E = -2.90310 Ha, ln(k0/Ry) = 4.37057
He, pairs to l=4: E = -2.90329 Ha, ln(k0/Ry) = 4.37039
He, pairs to l=5: E = -2.90337 Ha, ln(k0/Ry) = 4.37033
He minus He+ in ln k0, not converged = -0.00010
  positive part = 0.00607, negative part = -0.00616
He k0 = 39.53 Ha = 1076 eV
He ionization energy = 0.9034 Ha
k0 / ionization energy = 43.8
length 1/sqrt(2 k0) = 0.112 bohr
virial ratio <T>/(-E) = 0.99994
oscillator-strength sum: momentum form = 1.9980, force form = 1.9988
He density at nucleus = 3.6069 bohr^-3
weight sum = 45.496 a.u., 2 pi Z rho(0) = 45.325 a.u.
force-gradient closure sum / weight sum = 0.9948
He weight share below ionization threshold = 0.0091
He+ weight share of bound states = 0.0677
He+ median weighted excitation, grid estimate = 23.96 Ha
He+ weight share above 20 Ha, grid estimate = 0.5308
smoothed share above k: k (Ha), He, He+, tail law
  0.9034  0.91169  0.91379  5.95170
  10  0.64851  0.64694  1.78885
  39.53  0.45631  0.45469  0.89968
  1000  0.14146  0.14126  0.17889
  1e+04  0.05112  0.05110  0.05657
  1e+06  0.00556  0.00556  0.00566
share from r<R: R (bohr), sum, density formula, low part, high part
  0.10  0.3272  0.3245  0.1184  0.5760
  0.25  0.6229  0.6212  0.4123  0.8739
  0.50  0.8500  0.8496  0.7414  0.9795
  1.00  0.9728  0.9726  0.9508  0.9990
screened charge Z-5/16 = 1.6875, its hydrogenic ln(k0/Ry) = 4.0306
hydrogenic 2S minus 1S in ln k0 (same Z) = -0.1714
OK
```
